# Second-order pseudo orbitals and augmented density with a perturbation-dependent overlap: a program that tests the result

```python
# RESULT UNDER TEST
# Second-order response of pseudo orbitals obeying H psi = S psi Lambda, where
# both H and the overlap S depend on an atomic displacement lambda.
# Every order is a Taylor coefficient: X = X0 + lambda X1 + lambda^2 X2.
# The unoccupied part of psi2 solves a projected Sternheimer equation. The
# occupied part A = <psi0|S0|psi2> is minus half of
#   <0|S2|0> + <1|S0|1> + <1|S1|0> + <0|S1|1>   (Hermitian gauge).
# The density is n = f sum |psi|^2 + sum_ab Q_ab rho_ab, with
# rho_ab = f sum <psi|beta_a><beta_b|psi>, and all factors are expanded.
# Reference side: complete self-consistent solutions at displaced geometries.
# Model: one-dimensional crystal, two atoms per cell, Hartree atomic units.
import numpy as np
from scipy.linalg import eigh
from scipy.constants import physical_constants

LENGTH, POINTS = 10.0, 75
STEP = LENGTH / POINTS
GRID = STEP * np.arange(POINTS)
BLOCH = np.pi / (2 * LENGTH)      # the partner -BLOCH has the same density
OCCUPIED, FILLING = 2, 2.0
POSITIONS = np.array([4.0, 6.4])
DEPTHS = (4.0, 3.0)               # local wells
WELL_WIDTH, CORE_WIDTH = 0.7, 0.4
AUG_CHARGES = ((0.4, 0.2), (0.3, 0.1))   # even and odd projector
AUG_DIPOLE = 0.1
BARE = np.diag([0.3, -0.2, 0.2, -0.1])   # bare nonlocal strengths
REPULSION, REPULSION_WIDTH = 0.5, 0.7
XC_LINEAR, XC_QUADRATIC = -0.3, 0.1      # v_xc = c1 n + c2 n^2/2
SITE_LINEAR, SITE_QUADRATIC = 0.2, 0.1   # same form for the one-centre term

WAVES = 2 * np.pi * np.fft.fftfreq(POINTS, STEP)
FOURIER = np.fft.fft(np.eye(POINTS), norm="ortho")
KINETIC = FOURIER.conj().T @ ((0.5 * (WAVES + BLOCH) ** 2)[:, None] * FOURIER)
IDENTITY = np.eye(POINTS)
SITE_SUM = np.kron(np.eye(2), np.ones((2, 2)))


def wrapped(distance):
    return (distance + LENGTH / 2) % LENGTH - LENGTH / 2


INTERACTION = STEP * REPULSION * np.exp(
    -wrapped(GRID[:, None] - GRID[None, :]) ** 2 / (2 * REPULSION_WIDTH ** 2))


def derivative(values):
    return np.fft.ifft(1j * WAVES * np.fft.fft(values, axis=-1), axis=-1)


def atom_functions(atom, position):
    """Projectors, augmentation functions and local well of one atom."""
    y = wrapped(GRID - position)
    even = np.exp(-y ** 2 / (2 * CORE_WIDTH ** 2))
    even = even / (np.pi ** 0.25 * np.sqrt(CORE_WIDTH))
    odd = np.sqrt(2) * y / CORE_WIDTH * even
    beta = np.array([even, odd]) * np.exp(-1j * BLOCH * y) * np.sqrt(STEP)
    shape = np.exp(-y ** 2 / (2 * CORE_WIDTH ** 2))
    shape = shape / (CORE_WIDTH * np.sqrt(2 * np.pi))
    dipole = AUG_DIPOLE * y / CORE_WIDTH * shape
    charge = AUG_CHARGES[atom]
    aug = np.array([[charge[0] * shape, dipole], [dipole, charge[1] * shape]])
    well = -DEPTHS[atom] * np.exp(-y ** 2 / (2 * WELL_WIDTH ** 2))
    return beta, aug, well


def assemble(pieces):
    aug = np.zeros((4, 4, POINTS))
    aug[:2, :2] = np.real(pieces[0][1])
    aug[2:, 2:] = np.real(pieces[1][1])
    beta = np.vstack([pieces[0][0], pieces[1][0]])
    return beta, aug, np.real(pieces[0][2] + pieces[1][2])


def ground_state(positions):
    """Complete self-consistent solution at a given geometry."""
    beta, aug, well = assemble([atom_functions(a, positions[a]) for a in (0, 1)])
    overlap = IDENTITY + beta.T @ (STEP * aug.sum(-1)) @ beta.conj()
    density = np.full(POINTS, FILLING * OCCUPIED / LENGTH)
    site = np.zeros(4)
    for _ in range(400):
        potential = (well + INTERACTION @ density + XC_LINEAR * density
                     + XC_QUADRATIC * density ** 2 / 2)
        strength = BARE + STEP * aug @ potential + np.diag(
            SITE_LINEAR * site + SITE_QUADRATIC * site ** 2 / 2)
        hamiltonian = KINETIC + np.diag(potential) + beta.T @ strength @ beta.conj()
        energies, vectors = eigh(hamiltonian, overlap,
                                 subset_by_index=[0, OCCUPIED])
        orbitals = vectors[:, :OCCUPIED]
        amplitude = beta.conj() @ orbitals
        rho = FILLING * amplitude.conj() @ amplitude.T
        new_density = (FILLING * np.sum(abs(orbitals) ** 2, axis=1) / STEP
                       + np.einsum("abx,ab->x", aug, rho).real)
        new_site = SITE_SUM @ np.diag(rho).real
        change = max(abs(new_density - density).max(), abs(new_site - site).max())
        if change < 5e-12:
            break
        density = 0.5 * (density + new_density)
        site = 0.5 * (site + new_site)
    assert change < 5e-12, "ground state did not converge"
    return dict(density=new_density, site=new_site, orbitals=orbitals,
                energies=energies, hamiltonian=hamiltonian, overlap=overlap)


def times(left, right):
    """Product of two matrix power series up to second order."""
    return [sum(left[m] @ right[n - m] for m in range(n + 1)) for n in range(3)]


def polynomial(linear, quadratic, f):
    """Series of linear*f + quadratic*f^2/2."""
    return [linear * f[0] + quadratic * f[0] ** 2 / 2,
            linear * f[1] + quadratic * f[0] * f[1],
            linear * f[2] + quadratic * (f[0] * f[2] + f[1] ** 2 / 2)]


def response(moves, start, gauge1=0.0, gauge2=0.0):
    """Self-consistent first and second order; gauges are anti-Hermitian."""
    pieces = [[], [], []]
    for atom in (0, 1):
        f0 = atom_functions(atom, POSITIONS[atom])
        f1 = [-moves[atom] * derivative(f) for f in f0]
        f2 = [-moves[atom] * derivative(f) / 2 for f in f1]
        for order, functions in enumerate((f0, f1, f2)):
            pieces[order].append(functions)
    built = [assemble(p) for p in pieces]
    kets = [b[0].T for b in built]
    bras = [b[0].conj() for b in built]
    aug = [b[1] for b in built]
    well = [b[2] for b in built]
    none = np.zeros((4, 4))
    S = times(times(kets, [STEP * aug[0].sum(-1), none, none]), bras)
    S[0] = S[0] + IDENTITY
    C0, eps = start["orbitals"], start["energies"][:OCCUPIED]
    s1, s2 = (C0.conj().T @ S[n] @ C0 for n in (1, 2))
    lifted = S[0] @ C0
    shift = 1.0 + 2 * (eps[-1] - eps[0])
    density = [start["density"], np.zeros(POINTS), np.zeros(POINTS)]
    site = [start["site"], np.zeros(4), np.zeros(4)]

    def unoccupied(source):
        source = source - lifted @ (C0.conj().T @ source)
        columns = []
        for i in range(OCCUPIED):
            operator = H[0] - eps[i] * S[0] + shift * lifted @ lifted.conj().T
            columns.append(np.linalg.solve(operator, source[:, i]))
        result = np.array(columns).T
        return result - C0 @ (lifted.conj().T @ result)

    for _ in range(400):
        xc = polynomial(XC_LINEAR, XC_QUADRATIC, density)
        one_centre = polynomial(SITE_LINEAR, SITE_QUADRATIC, site)
        V = [well[n] + INTERACTION @ density[n] + xc[n] for n in range(3)]
        D = [STEP * sum(aug[m] @ V[n - m] for m in range(n + 1))
             + np.diag(one_centre[n]) for n in range(3)]
        D[0] = D[0] + BARE
        H = times(times(kets, D), bras)
        H = [H[n] + np.diag(V[n]) for n in range(3)]
        H[0] = H[0] + KINETIC
        a1 = -s1 / 2 + gauge1
        phi1 = unoccupied(-(H[1] @ C0 - S[1] @ C0 * eps))
        C1 = C0 @ a1 + phi1
        multiplier1 = (C0.conj().T @ H[1] @ C0 - s1 * eps
                       + (eps[:, None] - eps[None, :]) * a1)
        source2 = -(H[1] @ C1 - S[1] @ C1 * eps + H[2] @ C0 - S[2] @ C0 * eps
                    - (S[0] @ C1 + S[1] @ C0) @ multiplier1)
        cross = C0.conj().T @ S[1] @ C1
        norm1 = C1.conj().T @ S[0] @ C1
        a2 = -(s2 + norm1 + cross + cross.conj().T) / 2 + gauge2
        C2 = C0 @ a2 + unoccupied(source2)
        C = [C0, C1, C2]
        p = times(bras, C)
        rho = [FILLING * sum(p[m].conj() @ p[n - m].T for m in range(n + 1))
               for n in range(3)]
        smooth = [FILLING / STEP * sum((C[m].conj() * C[n - m]).sum(1).real
                                       for m in range(n + 1)) for n in range(3)]
        parts = [np.einsum("abx,ab->x", aug[m], rho[2 - m]).real for m in range(3)]
        aug1 = (np.einsum("abx,ab->x", aug[0], rho[1])
                + np.einsum("abx,ab->x", aug[1], rho[0])).real
        new = [smooth[1] + aug1, smooth[2] + sum(parts)]
        new_site = [SITE_SUM @ np.diag(rho[n]).real for n in (1, 2)]
        change = max(max(abs(new[n - 1] - density[n]).max(),
                         abs(new_site[n - 1] - site[n]).max()) for n in (1, 2))
        if change < 1e-10:
            break
        for n in (1, 2):
            density[n] = 0.5 * (density[n] + new[n - 1])
            site[n] = 0.5 * (site[n] + new_site[n - 1])
    assert change < 1e-10, "response did not converge"
    return dict(n1=new[0], n2=new[1], smooth2=smooth[2], parts=parts, C2=C2,
                a2=a2, s1=s1, s2=s2, phi1=phi1, S=S, multiplier1=multiplier1,
                norm1=norm1, cross=cross)


base = ground_state(POSITIONS)
gap = base["energies"][OCCUPIED] - base["energies"][OCCUPIED - 1]
assert gap > 0.2
move_second = np.array([0.0, 1.0])
res = response(move_second, base)
C0, S0 = base["orbitals"], base["overlap"]


def aligned(state):
    """Rotate occupied orbitals until their overlap with C0 is Hermitian."""
    u, _, vh = np.linalg.svd(C0.conj().T @ S0 @ state["orbitals"])
    return state["orbitals"] @ vh.conj().T @ u.conj().T


# Finite differences of complete self-consistent solutions
delta = 0.01
states = {m: ground_state(POSITIONS + m * delta * move_second)
          for m in (-2, -1, 1, 2)}
states[0] = base


def first_order(f):
    return (f[-2] - 8 * f[-1] + 8 * f[1] - f[2]) / (12 * delta)


def second_order(f):
    return (-f[-2] + 16 * f[-1] - 30 * f[0] + 16 * f[1] - f[2]) / (24 * delta ** 2)


densities = {m: s["density"] for m, s in states.items()}
frames = {m: aligned(s) for m, s in states.items()}
multipliers = {m: frames[m].conj().T @ states[m]["hamiltonian"] @ frames[m]
               for m in states}
orbitals2 = second_order(frames)
error_n1 = abs(first_order(densities) - res["n1"]).max()
error_n2 = abs(second_order(densities) - res["n2"]).max()
error_c2 = abs(orbitals2 - res["C2"]).max()
error_a2 = abs(C0.conj().T @ S0 @ orbitals2 - res["a2"]).max()
error_l1 = abs(first_order(multipliers) - res["multiplier1"]).max()
# tolerances allow for fourth-order truncation and amplified rounding
assert error_n1 < 5e-6 and error_n2 < 1e-5
assert error_c2 < 1e-5 and error_a2 < 1e-5 and error_l1 < 5e-6

# Explicit split of the occupied block into overlap and orbital terms
phi1, S1 = res["phi1"], res["S"][1]
s1_squared = res["s1"] @ res["s1"]
phi_norm = phi1.conj().T @ S0 @ phi1
phi_cross = phi1.conj().T @ S1 @ C0
phi_cross = phi_cross + phi_cross.conj().T
only_overlap = -(res["s2"] - 0.75 * s1_squared) / 2
assert abs(only_overlap - (phi_norm + phi_cross) / 2 - res["a2"]).max() < 1e-9
false_charge = 2 * FILLING * np.trace(only_overlap - res["a2"]).real
assert abs(false_charge) > 1e-3

# Charge conservation on the grid
total_charge2 = STEP * res["n2"].sum()
assert abs(total_charge2) < 1e-8

# Independence of the occupied-space gauge
rng = np.random.default_rng(1)
gauges = []
for _ in range(2):
    z = rng.normal(size=(2, 2)) + 1j * rng.normal(size=(2, 2))
    gauges.append(0.3 * (z - z.conj().T))
other = response(move_second, base, *gauges)
gauge_error = abs(other["n2"] - res["n2"]).max()
gauge_change = abs(other["C2"] - res["C2"]).max()
assert gauge_error < 1e-7 and gauge_change > 1e-2

# Rigid translation of the whole crystal
rigid = response(np.array([1.0, 1.0]), base)
rigid_target = derivative(derivative(base["density"])).real / 2
rigid_error = abs(rigid["n2"] - rigid_target).max()
assert rigid_error < 1e-5

# Remainder of the truncated density at finite displacement
remainders = []
for size in (0.1, 0.05):
    true = ground_state(POSITIONS + size * move_second)["density"]
    linear = base["density"] + size * res["n1"]
    quadratic = linear + size ** 2 * res["n2"]
    remainders.append([np.sqrt(STEP * np.sum((true - g) ** 2))
                       for g in (linear, quadratic)])
ratio1 = remainders[0][0] / remainders[1][0]
ratio2 = remainders[0][1] / remainders[1][1]
assert 3.2 < ratio1 < 4.8 and 6.5 < ratio2 < 9.5

print(f"cell length {LENGTH} bohr, grid points {POINTS}, Bloch vector {BLOCH:.5f} 1/bohr")
print(f"atom positions {POSITIONS[0]}, {POSITIONS[1]} bohr; well depths {DEPTHS} hartree")
print(f"well width {WELL_WIDTH} bohr, projector and augmentation width {CORE_WIDTH} bohr")
print(f"augmentation charges (even, odd) {AUG_CHARGES}, dipole factor {AUG_DIPOLE}")
print(f"bare nonlocal strengths {np.diag(BARE)} hartree")
print(f"repulsion {REPULSION} hartree, width {REPULSION_WIDTH} bohr")
print(f"xc coefficients {XC_LINEAR} hartree bohr, {XC_QUADRATIC} hartree bohr^2")
print(f"one-centre coefficients {SITE_LINEAR}, {SITE_QUADRATIC} hartree")
print("orbital energies (2 occupied, 1 empty):", np.round(base["energies"], 5), "hartree")
print(f"gap at this Bloch vector: {gap:.5f} hartree")
print("Second atom of every cell displaced; upper occupied orbital, diagonal elements:")
print(f"  s1                  {res['s1'][1, 1].real:.6f} 1/bohr")
print(f"  s2                  {res['s2'][1, 1].real:.6f} 1/bohr^2")
print(f"  (s1 squared)        {s1_squared[1, 1].real:.6f} 1/bohr^2")
print(f"  <phi1|S0|phi1>      {phi_norm[1, 1].real:.6f} 1/bohr^2")
print(f"  2 Re <phi1|S1|psi>  {phi_cross[1, 1].real:.6f} 1/bohr^2")
print(f"  A                   {res['a2'][1, 1].real:.6f} 1/bohr^2")
print(f"  A from S1, S2 alone {only_overlap[1, 1].real:.6f} 1/bohr^2")
print(f"false second-order charge from S1, S2 alone: {false_charge:.6f} e/bohr^2")
print("Charge balance of n2, both orbitals, e/bohr^2:")
print(f"  2 Re <psi0|S0|psi2> {2 * FILLING * np.trace(res['a2']).real:.6f}")
print(f"  <psi1|S0|psi1>      {FILLING * np.trace(res['norm1']).real:.6f}")
print(f"  2 Re <psi0|S1|psi1> {2 * FILLING * np.trace(res['cross']).real:.6f}")
print(f"  <psi0|S2|psi0>      {FILLING * np.trace(res['s2']).real:.6f}")
print(f"  smooth part {STEP * res['smooth2'].sum():.6f}, augmentation {STEP * sum(res['parts']).sum():.6f}")
print(f"  total from the grid {total_charge2:.1e}")
print("n2 in 1/bohr^3: position/bohr, smooth, Q0 rho2, Q1 rho1, Q2 rho0, total")
for place in (POSITIONS[0], POSITIONS.mean(), POSITIONS[1]):
    k = int(np.argmin(abs(GRID - place)))
    row = [res["smooth2"][k]] + [q[k] for q in res["parts"]] + [res["n2"][k]]
    print(f"  {GRID[k]:.2f} " + " ".join(f"{v:10.5f}" for v in row))
bohr = physical_constants["Bohr radius"][0] * 1e10
site_index = int(np.argmin(abs(GRID - POSITIONS[1])))
print(f"n2 at the displaced atom: {res['n2'][site_index] / bohr ** 3:.4f} 1/angstrom^3")
print(f"largest |n2| on the grid: {abs(res['n2']).max():.5f} 1/bohr^3")
print(f"finite-difference step {delta} bohr; largest deviations:")
print(f"  n1 {error_n1:.1e} 1/bohr^2, n2 {error_n2:.1e} 1/bohr^3")
print(f"  psi2 coefficients {error_c2:.1e}, A {error_a2:.1e} 1/bohr^2")
print(f"  Lambda1 {error_l1:.1e} hartree/bohr")
print(f"other gauge: psi2 coefficients change by {gauge_change:.3f} 1/bohr^2, n2 by {gauge_error:.1e} 1/bohr^3")
print(f"rigid shift: n2 minus half the second derivative of n0: {rigid_error:.1e} 1/bohr^3")
print("rms-type remainder (root of integrated square), 1/bohr^(1/2):")
for size, pair in zip((0.1, 0.05), remainders):
    print(f"  shift {size} bohr: first order {pair[0]:.3e}, second order {pair[1]:.3e}")
print(f"  ratios on halving the shift: {ratio1:.3f} and {ratio2:.3f}")
print("no test failed")
```

Printed output:

```
cell length 10.0 bohr, grid points 75, Bloch vector 0.15708 1/bohr
atom positions 4.0, 6.4 bohr; well depths (4.0, 3.0) hartree
well width 0.7 bohr, projector and augmentation width 0.4 bohr
augmentation charges (even, odd) ((0.4, 0.2), (0.3, 0.1)), dipole factor 0.1
bare nonlocal strengths [ 0.3 -0.2  0.2 -0.1] hartree
repulsion 0.5 hartree, width 0.7 bohr
xc coefficients -0.3 hartree bohr, 0.1 hartree bohr^2
one-centre coefficients 0.2, 0.1 hartree
orbital energies (2 occupied, 1 empty): [-2.08486 -1.38237 -0.61023] hartree
gap at this Bloch vector: 0.77215 hartree
Second atom of every cell displaced; upper occupied orbital, diagonal elements:
  s1                  -0.017699 1/bohr
  s2                  -0.186820 1/bohr^2
  (s1 squared)        0.000761 1/bohr^2
  <phi1|S0|phi1>      0.712692 1/bohr^2
  2 Re <phi1|S1|psi>  0.418496 1/bohr^2
  A                   -0.471899 1/bohr^2
  A from S1, S2 alone 0.093695 1/bohr^2
false second-order charge from S1, S2 alone: 2.317428 e/bohr^2
Charge balance of n2, both orbitals, e/bohr^2:
  2 Re <psi0|S0|psi2> -1.953167
  <psi1|S0|psi1>      1.466677
  2 Re <psi0|S1|psi1> 0.848880
  <psi0|S2|psi0>      -0.362390
  smooth part -0.024132, augmentation 0.024132
  total from the grid 2.8e-16
n2 in 1/bohr^3: position/bohr, smooth, Q0 rho2, Q1 rho1, Q2 rho0, total
  4.00   -0.01804    0.02554    0.00000    0.00000    0.00750
  5.20    0.67968    0.00104    0.00245    0.10589    0.78907
  6.40   -2.19723   -0.00147   -0.06143   -1.12260   -3.38273
n2 at the displaced atom: -22.8278 1/angstrom^3
largest |n2| on the grid: 3.38273 1/bohr^3
finite-difference step 0.01 bohr; largest deviations:
  n1 1.7e-07 1/bohr^2, n2 1.9e-07 1/bohr^3
  psi2 coefficients 4.1e-09, A 2.4e-09 1/bohr^2
  Lambda1 1.9e-09 hartree/bohr
other gauge: psi2 coefficients change by 0.144 1/bohr^2, n2 by 1.3e-15 1/bohr^3
rigid shift: n2 minus half the second derivative of n0: 8.2e-10 1/bohr^3
rms-type remainder (root of integrated square), 1/bohr^(1/2):
  shift 0.1 bohr: first order 2.601e-02, second order 3.064e-03
  shift 0.05 bohr: first order 6.516e-03, second order 3.844e-04
  ratios on halving the shift: 3.992 and 7.973
no test failed
```
